# Why collinear functionals with spin-orbit coupling break rotational invariance: verification in Python

```python
"""
Result under test: for one electron in a p1/2 level, local spin-density exchange
evaluated with m.e (collinear, fixed axis e) depends on the angle theta between
the angular momentum direction s and e; evaluated with |m| it does not.
In a crystal field even the minimum collinear energy depends on e.

Symbols: n density, m magnetization (same unit as n), zeta = m.e/n,
g(zeta) = [(1+zeta)^(4/3) + (1-zeta)^(4/3)]/2, G = angular mean of g,
R(r) ~ r exp(-kappa r), xi spin-orbit constant, D crystal-field constant.
Rydberg atomic units: energies in Ry, lengths in bohr.
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import minimize
from scipy.special import gamma, beta
from pyscf.dft import libxc

RY_EV = physical_constants["Rydberg constant times hc in eV"][0]
C_X = 1.5 * (3 / np.pi) ** (1 / 3)      # exchange constant, Ry bohr
kappa = 1.0

# ---------- angular grid and p orbitals (m_l = 1, 0, -1) ----------
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(96)
n_phi = 96
phi_nodes = (np.arange(n_phi) + 0.5) * 2 * np.pi / n_phi
cos_t, phi = [a.ravel() for a in np.meshgrid(cos_nodes, phi_nodes, indexing="ij")]
w_ang = np.repeat(cos_weights, n_phi) * 2 * np.pi / n_phi
sin_t = np.sqrt(1 - cos_t**2)
rhat = np.array([sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t])
Y = np.array([-np.sqrt(3 / (8 * np.pi)) * (rhat[0] + 1j * rhat[1]),
              np.sqrt(3 / (4 * np.pi)) * rhat[2] + 0j,
              np.sqrt(3 / (8 * np.pi)) * (rhat[0] - 1j * rhat[1])])

# ---------- angular momentum matrices in the six-state p shell ----------
L_plus = np.sqrt(2) * np.diag([1.0, 1.0], 1)
L = [(L_plus + L_plus.T) / 2, (L_plus - L_plus.T) / 2j, np.diag([1.0, 0.0, -1.0])]
pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
L6 = [np.kron(a, np.eye(2)) for a in L]
S6 = [np.kron(np.eye(3), p / 2) for p in pauli]
J6 = [a + b for a, b in zip(L6, S6)]


def lower_doublet(xi, D):
    h = xi * sum(a @ b for a, b in zip(L6, S6)) + D * L6[2] @ L6[2]
    energies, vectors = np.linalg.eigh(h)
    assert abs(energies[1] - energies[0]) < 1e-12
    assert energies[2] - energies[1] > 1e-3
    return energies[0], vectors[:, :2]


def fields(coeff):
    """Angular parts of n and m from the spinor and the Pauli matrices."""
    psi = np.einsum("ms,mp->sp", coeff.reshape(3, 2), Y)
    dens = np.sum(abs(psi) ** 2, axis=0)
    mag = np.array([np.einsum("sp,st,tp->p", psi.conj(), p, psi).real for p in pauli])
    return dens, mag


def angular_exchange(dens, m_used):
    up = np.maximum(dens + m_used, 0)
    down = np.maximum(dens - m_used, 0)
    return w_ang @ (0.5 * (up ** (4 / 3) + down ** (4 / 3)))


def unit(theta, azimuth=0.0):
    return np.array([np.sin(theta) * np.cos(azimuth),
                     np.sin(theta) * np.sin(azimuth), np.cos(theta)])


def g(z):
    return 0.5 * (np.maximum(1 + z, 0) ** (4 / 3) + np.maximum(1 - z, 0) ** (4 / 3))


# ---------- radial factor ----------
norm2 = 4 * kappa**5 / 3


def R2(r):
    return norm2 * r**2 * np.exp(-2 * kappa * r)


assert abs(quad(lambda r: R2(r) * r**2, 0, 60)[0] - 1) < 1e-8
K = quad(lambda r: R2(r) ** (4 / 3) * r**2, 0, 60)[0]
K_formula = norm2 ** (4 / 3) * gamma(17 / 3) / (8 * kappa / 3) ** (17 / 3)
assert abs(K - K_formula) < 1e-8
I_radial = K * (4 * np.pi) ** (-1 / 3)   # integral of n^(4/3) for spherical n

# ---------- p1/2 states with angular momentum along s ----------
e_half, V_half = lower_doublet(1.0, 0.0)
assert abs(e_half + 1.0) < 1e-12         # L.S = -1 identifies p1/2


def p_half(s):
    j_s = sum(c * j for c, j in zip(s, J6))
    return V_half @ np.linalg.eigh(V_half.conj().T @ j_s @ V_half)[1][:, 1]


s_test = unit(0.7, 1.9)
coeff = p_half(s_test)
J_mean = np.array([(coeff.conj() @ j @ coeff).real for j in J6])
assert np.allclose(J_mean, s_test / 2, atol=1e-12)
dens, mag = fields(coeff)
assert np.allclose(dens, 1 / (4 * np.pi), atol=1e-12)
reflected = 2 * rhat * (s_test @ rhat) - s_test[:, None]
assert np.allclose(mag, dens * reflected, atol=1e-12)
assert np.allclose(np.linalg.norm(mag, axis=0), dens, atol=1e-12)


def energies_p(s, e):
    d, m = fields(p_half(s))
    collinear = -C_X * K * angular_exchange(d, e @ m)
    noncollinear = -C_X * K * angular_exchange(d, np.linalg.norm(m, axis=0))
    return collinear, noncollinear, w_ang @ (e @ m / d) ** 2 / (4 * np.pi)


# ---------- energy against the angle between s and e ----------
z_axis, x_axis = unit(0.0), unit(np.pi / 2)
angles = [0, 15, 30, 45, 60, 75, 90]
rows = []
for deg in angles:
    th = np.radians(deg)
    col, non, z2 = energies_p(z_axis, unit(th))
    # principal-axis form of zeta, integrated on its own axes
    zeta = rhat[0]**2 - rhat[1]**2 - np.cos(th) * rhat[2]**2
    G_principal = w_ang @ g(zeta) / (4 * np.pi)
    assert abs(col + C_X * I_radial * G_principal) < 5e-6
    assert abs(z2 - (4 / 15 + np.cos(th)**2 / 5)) < 1e-10
    assert abs(non + C_X * I_radial * 2 ** (1 / 3)) < 1e-7
    assert col > non + 0.01
    # s1/2 state with the same density: uniform direction of m
    uniform = np.full_like(w_ang, 1 / (4 * np.pi))
    s_half = -C_X * K * angular_exchange(uniform, uniform * np.cos(th))
    rows.append((deg, z2, col, non, s_half))
E_col = np.array([row[2] for row in rows])
E_non = rows[0][3]
assert np.all(np.diff(E_col) > 0)
assert abs(rows[0][4] - E_non) < 1e-7

G0 = -E_col[0] / (C_X * I_radial)
G90 = -E_col[-1] / (C_X * I_radial)
G0_formula = 2 ** (1 / 3) * (3 / 11 + 0.5 * beta(0.5, 7 / 3))
G90_formula = float(mp.hyp3f2(mp.mpf(-2) / 3, mp.mpf(-1) / 6, 0.5, 0.75, 1.25, 1))
assert abs(G0 - G0_formula) < 5e-6
assert abs(G90 - G90_formula) < 5e-6

# convex and even in cos(theta)
mu = np.linspace(-1, 1, 11)
G_mu = np.array([-energies_p(z_axis, unit(np.arccos(c)))[0] for c in mu])
assert np.all(np.diff(G_mu, 2) > 0)
assert np.allclose(G_mu, G_mu[::-1], atol=5e-6)

# time-reversed partner, and joint rotation of state and axis
e_test = unit(1.5, 0.4)
E_oblique = energies_p(s_test, e_test)[0]
assert abs(E_oblique - energies_p(-s_test, e_test)[0]) < 1e-9
theta_rel = np.arccos(s_test @ e_test)
assert abs(E_oblique - energies_p(z_axis, unit(theta_rel))[0]) < 5e-6

# libxc on a full three-dimensional grid
x_r, w_r = np.polynomial.legendre.leggauss(50)
r_max = 25.0
r_nodes, r_weights = r_max * (x_r + 1) / 2, r_max * w_r / 2
for e_axis, expected in ((z_axis, E_col[0]), (x_axis, E_col[-1])):
    d, m = fields(p_half(z_axis))
    n3 = np.outer(R2(r_nodes), d).ravel()
    m3 = np.outer(R2(r_nodes), e_axis @ m).ravel()
    up, down = np.maximum((n3 + m3) / 2, 0), np.maximum((n3 - m3) / 2, 0)
    exc = libxc.eval_xc("LDA,", (up, down), spin=1, deriv=0)[0]
    w3 = np.outer(r_weights * r_nodes**2, w_ang).ravel()
    assert abs(2 * np.sum(w3 * n3 * exc) - expected) < 2e-5   # hartree to Ry

# ---------- crystal field: lowest collinear energy for two axes ----------


def lowest_collinear(V, e):
    def energy(p):
        c = V @ np.array([np.cos(p[0] / 2), np.exp(1j * p[1]) * np.sin(p[0] / 2)])
        d, m = fields(c)
        return -C_X * K * angular_exchange(d, e @ m)
    starts = [(a, b) for a in np.linspace(0.1, 3.0, 5)
              for b in np.linspace(0.2, 5.5, 7)]
    best = min(starts, key=energy)
    res = minimize(energy, best, method="Nelder-Mead",
                   options={"xatol": 1e-6, "fatol": 1e-11, "maxiter": 300})
    return res.fun


crystal = []
for xi, D in ((0.0, 0.1), (0.1, 0.1), (0.3, 0.1), (0.1, 0.0)):
    _, V = lower_doublet(xi, D)
    d1, m1 = fields(V[:, 0])
    d2, m2 = fields(V @ np.array([0.6, 0.8j]))
    assert np.allclose(d1, d2, atol=1e-12)      # density common to the doublet
    non1 = -C_X * K * angular_exchange(d1, np.linalg.norm(m1, axis=0))
    non2 = -C_X * K * angular_exchange(d2, np.linalg.norm(m2, axis=0))
    assert abs(non1 - non2) < 1e-7
    E_z, E_x = lowest_collinear(V, z_axis), lowest_collinear(V, x_axis)
    # rotation picture of the magnetization
    eta = 0.5 * np.arctan2(np.sqrt(2) * xi, D - xi / 2)
    weight_1 = np.sin(eta) ** 2
    assert abs(np.sum(abs(V[[0, 1, 4, 5], 0]) ** 2) - weight_1) < 1e-10
    part_0 = (1 - weight_1) * cos_t**2
    part_1 = weight_1 * sin_t**2 / 2
    d_rot = 3 / (4 * np.pi) * (part_0 + part_1)
    cos_w = (part_0 - part_1) / (part_0 + part_1)
    zeta_x = cos_w + (1 - cos_w) * np.sin(phi) ** 2
    assert np.allclose(d_rot, d1, atol=1e-10)
    assert abs(E_z + C_X * K * angular_exchange(d_rot, d_rot * cos_w)) < 5e-6
    assert abs(E_x + C_X * K * angular_exchange(d_rot, d_rot * zeta_x)) < 5e-6
    if xi == 0 or D == 0:
        assert abs(E_z - E_x) < 5e-6
    else:
        assert E_z - E_x > 1e-4
    if xi == 0:
        assert abs(E_z - non1) < 5e-6
    else:
        assert min(E_z, E_x) > non1 + 1e-4
    crystal.append((xi, D, weight_1, E_z, E_x, non1))

# ---------- printed numbers ----------
print(f"kappa = {kappa:.1f} 1/bohr")
print(f"exchange constant C = {C_X:.5f} Ry bohr")
print(f"I = integral of n^(4/3) = {I_radial:.5f} 1/bohr")
print(f"C*I = {C_X * I_radial:.5f} Ry")
print(f"G collinear, 0 deg = {G0_formula:.5f}")
print(f"G collinear, 90 deg = {G90_formula:.5f}")
print(f"G noncollinear = {-E_non / (C_X * I_radial):.5f}")
print("Exchange energies in Ry against angle between s and e:")
print("deg  <zeta^2>  p1/2 collinear  p1/2 noncollinear  s1/2 collinear")
for deg, z2, col, non, s_half in rows:
    print(f"{deg:3d}  {z2:.5f}   {col:.5f}        {non:.5f}           {s_half:.5f}")
spread = E_col[-1] - E_col[0]
missing = E_col[0] - E_non
spread_2 = C_X * I_radial * (2 / 9) * (rows[0][1] - rows[-1][1])
print(f"collinear spread E(90)-E(0) = {spread:.5f} Ry = {spread * RY_EV:.4f} eV")
print(f"spread from the zeta^2 term alone = {spread_2:.5f} Ry")
print(f"collinear(0) - noncollinear = {missing:.5f} Ry = {missing * RY_EV:.4f} eV")
print("Crystal field: lowest collinear exchange energy for e along z and x")
print("(xi, D and energies in Ry; weight = share of m_l = +1 or -1)")
print("xi   D    weight   E(e=z)    E(e=x)    E(z)-E(x)  noncollinear")
for xi, D, wt, E_z, E_x, non in crystal:
    diff = round(E_z - E_x, 5) + 0.0
    print(f"{xi:.1f}  {D:.1f}  {wt:.4f}  {E_z:.5f}  {E_x:.5f}  {diff:.5f}    {non:.5f}")
aniso = crystal[1][3] - crystal[1][4]
print(f"spurious anisotropy at xi = D = {crystal[1][0]:.1f} Ry: {aniso * RY_EV:.4f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
kappa = 1.0 1/bohr
exchange constant C = 1.47712 Ry bohr
I = integral of n^(4/3) = 0.16712 1/bohr
C*I = 0.24685 Ry
G collinear, 0 deg = 1.11451
G collinear, 90 deg = 1.06368
G noncollinear = 1.25992
Exchange energies in Ry against angle between s and e:
deg  <zeta^2>  p1/2 collinear  p1/2 noncollinear  s1/2 collinear
  0  0.46667   -0.27512        -0.31101           -0.31101
 15  0.45327   -0.27416        -0.31101           -0.30533
 30  0.41667   -0.27170        -0.31101           -0.29201
 45  0.36667   -0.26852        -0.31101           -0.27583
 60  0.31667   -0.26549        -0.31101           -0.26091
 75  0.28006   -0.26334        -0.31101           -0.25055
 90  0.26667   -0.26257        -0.31101           -0.24685
collinear spread E(90)-E(0) = 0.01255 Ry = 0.1707 eV
spread from the zeta^2 term alone = 0.01097 Ry
collinear(0) - noncollinear = 0.03589 Ry = 0.4884 eV
Crystal field: lowest collinear exchange energy for e along z and x
(xi, D and energies in Ry; weight = share of m_l = +1 or -1)
xi   D    weight   E(e=z)    E(e=x)    E(z)-E(x)  noncollinear
0.0  0.1  0.0000  -0.36700  -0.36700  0.00000    -0.36700
0.1  0.1  0.3333  -0.28926  -0.30044  0.01118    -0.32441
0.3  0.1  0.5585  -0.27366  -0.27933  0.00567    -0.31244
0.1  0.0  0.6667  -0.27512  -0.27512  0.00000    -0.31101
spurious anisotropy at xi = D = 0.1 Ry: 0.1521 eV
ALL CHECKS PASSED
```
